# Self-Scattering Monte Carlo and Negative Differential Mobility in a Two-Valley GaAs Model

## The field scale

Hartree atomic units (\(\hbar=m_e=e=1\), Coulomb energy \(1/r\) between unit charges in vacuum) are used in the algebra; numbers are in eV, Å and fs. Consider electrons of mass \(m\) in one parabolic band, scattered by polar optical phonons of frequency \(\omega\) and driven by a constant force \(F\) along \(z\). To lowest order in the coupling, every scattering rate is proportional to \(\kappa=1/\varepsilon_\infty-1/\varepsilon_0\), where \(\varepsilon_\infty\) and \(\varepsilon_0\) are the high-frequency and static dielectric constants. Measure wave vectors in units of \(\sqrt{m\omega}\). The drift term of the Boltzmann equation, \(F\,\partial f/\partial k_z\), then carries the factor \(F/\sqrt{m\omega}\). The rates derived below carry \(m\omega\kappa/k\), that is, \(\kappa\sqrt{m\omega}\). The steady distribution can depend on force and coupling only through the ratio of these factors, so

\[
v=\sqrt{\frac{\omega}{m}}\;\Phi\!\left(\frac{F}{F_0},\frac{k_BT}{\omega}\right),\qquad F_0=m\omega\kappa .
\]

For the model inputs \(m=0.067\), \(\omega=0.035\) eV, \(\varepsilon_\infty=10.9\) and \(\varepsilon_0=12.9\), \(\kappa=0.0142\). Restoring one Bohr radius, 0.529 Å, gives

\[
F_0=\frac{0.067\times0.035\times0.0142}{0.529}\approx6.3\times10^{-5}\ \text{V/Å},
\]

or 6.3 kV/cm. Interesting behaviour is therefore expected at a few kV/cm. The argument does not say whether \(v\) has a maximum, or even whether a steady state exists. For that the Boltzmann equation must be solved, with a second valley included.

## What goes wrong with the direct simulation

Between collisions a carrier moves as \(\mathbf k(t)=\mathbf k_0+\mathbf Ft\). Let \(\lambda(t)\) be its total collision rate along this path. The survival probability obeys \(S(t+dt)=S(t)(1-\lambda\,dt)\), so

\[
S(t)=\exp\left(-\int_0^t\lambda(s)\,ds\right).
\]

The naive simulation advances by steps \(h\) and collides with probability \(\lambda h\). For constant \(\lambda\) it produces

\[
(1-\lambda h)^{t/h}=e^{(t/h)\ln(1-\lambda h)}\approx e^{-\lambda t-\lambda^2ht/2}.
\]

At the ends of the steps the survival decays at the rate \(\lambda(1+\lambda h/2)\) instead of \(\lambda\). The mean number of steps is \(1/(\lambda h)\), so with the collision placed at the end of a step the mean flight is still \(1/\lambda\), but the variance is \((1-\lambda h)/\lambda^2\) instead of \(1/\lambda^2\). The distribution of flights is thus distorted by a relative amount of order \(\lambda h\), however many carriers are used. The other direct route draws a uniform number \(r\) and solves \(\int_0^t\lambda\,ds=-\ln r\). This has no step error, but it needs an integral and a root for every flight, with a rate that contains logarithms and thresholds.

Both difficulties would disappear if the total rate were constant. Rees's device makes it constant by adding a fictitious process, self-scattering, of rate \(\gamma-\lambda\), which leaves the state unchanged. In the Boltzmann equation such a process removes and returns the same number of carriers at each \(\mathbf k\), so it cancels.

## Proof of the free-flight law

Draw trial times from a Poisson process of constant rate \(\gamma\ge\lambda\). At a trial, accept a real collision with probability \(\lambda/\gamma\); otherwise continue on the same path. A rejected trial in \(dt_i\) has probability

\[
\gamma\,dt_i\left(1-\frac{\lambda(t_i)}{\gamma}\right)=[\gamma-\lambda(t_i)]\,dt_i ,
\]

and the intervals without trials contribute altogether \(e^{-\gamma t}\). The probability of reaching \(t\) after \(n\) rejections and no real collision is

\[
P_n=e^{-\gamma t}\int_{0<t_1<\dots<t_n<t}\prod_{i=1}^n[\gamma-\lambda(t_i)]\,dt_i .
\]

The integrand is symmetric in the \(t_i\), and the full cube \([0,t]^n\) consists of \(n!\) equally contributing orderings. Hence

\[
P_n=\frac{e^{-\gamma t}}{n!}\left[\gamma t-\int_0^t\lambda\,ds\right]^n,\qquad
\sum_{n=0}^\infty P_n=e^{-\gamma t}e^{\gamma t-\int_0^t\lambda ds}=S(t).
\]

A first real collision in \(dt\) requires survival, a trial and its acceptance:

\[
p(t)\,dt=S(t)\,\gamma\,dt\,\frac{\lambda(t)}{\gamma}=\lambda(t)\,e^{-\int_0^t\lambda ds}\,dt .
\]

The constant \(\gamma\) has dropped out, so the flight law is exact for any admissible choice.

If \(\gamma<\lambda\) somewhere, the acceptance probability saturates at one. Repeating the sum with acceptance \(\min(1,\lambda/\gamma)\) replaces \(\lambda\) by \(\min(\lambda,\gamma)\), and the flights become too long.

The flight law, and its failure for too small a \(\gamma\), were tested on a carrier starting along the force at 0.02 eV in a field of \(10^{-4}\) V/Å. Its rate rises from 0.0026 to 0.0567 fs\(^{-1}\) in 500 fs. At 100 fs the integral law gives survival 0.583, and 40000 sampled flights give 0.586. The binomial error is \(\sqrt{0.583\times0.417/40000}=0.0025\), so the difference is 1.4 errors. The largest gap between sampled and calculated cumulative distributions is 0.005. It becomes 0.20 when \(\gamma\) is made 20 times too small. This shows the failure; the \(\min(\lambda,\gamma)\) law itself was not compared with samples.

## The rates and the final states

The model has one Γ valley and four equivalent L valleys 0.30 eV higher, with masses 0.067 and 0.35. All are spherical and parabolic. The parameters are GaAs-like model values, not results of a first-principles calculation. The L mass is heavier than in GaAs, whose L valleys are strongly anisotropic with a density-of-states mass of about 0.22 per valley, and the curve below is sensitive to it: with 0.22 in the same model the peak velocity rises from about 1.8 to about 1.95 Å/fs and the velocity at 10 kV/cm from about 0.84 to about 1.2 Å/fs. Carriers are independent and nondegenerate; impurities, X valleys and screening are left out.

For a matrix element \(M\), the golden rule reads

\[
W=2\pi\frac{V}{(2\pi)^3}\int d^3k'\,|M|^2\,\delta(E_{k'}-E_f).
\]

**Polar phonons.** Write the coupling of charge density to mode \(\mathbf q\) as \(g_q\). Two static charges displace the oscillators and thereby acquire the interaction \(-2|g_q|^2/\omega\) in Fourier space. This must equal the lattice part of the screened Coulomb interaction, \((4\pi/Vq^2)(1/\varepsilon_0-1/\varepsilon_\infty)=-4\pi\kappa/(Vq^2)\). Therefore \(|g_q|^2=2\pi\omega\kappa/(Vq^2)\). Absorption multiplies it by the Bose number \(N\), emission by \(N+1\); call this factor \(n\).

With \(c\) the cosine of the scattering angle, \(q^2=k^2+k'^2-2kk'c\). The delta function turns \(k'^2dk'\) into \(mk'\), and the azimuth gives \(2\pi\). All factors \(2\pi\) cancel:

\[
W=m\omega\kappa k'n\int_{-1}^1\frac{dc}{k^2+k'^2-2kk'c}
=\frac{m\omega\kappa}{k}\,n\,\ln R,\qquad R=\frac{k+k'}{|k-k'|}.
\]

Since \(dc=-dq^2/(2kk')\), the angular distribution is proportional to \(dq^2/q^2\). Thus \(\ln q^2\) is uniform between \(\ln(k-k')^2\) and \(\ln(k+k')^2\), and a uniform number \(u\) gives

\[
q^2=(k-k')^2R^{2u},\qquad c=\frac{k^2+k'^2-q^2}{2kk'} .
\]

The mean of \(q^2\) is its range \(4kk'\) divided by the logarithmic range \(2\ln R\), so

\[
\langle c\rangle=\frac{k^2+k'^2}{2kk'}-\frac1{\ln R}.
\]

For emission at 0.10 eV, \(k'/k=\sqrt{0.65}=0.806\) and \(\ln R=2.232\). Then \(\langle c\rangle=1.023-0.448=0.575\): the scattering is mainly forward.

**Deformation potentials.** When \(|M|^2\) does not depend on angle, \(\int d^3k'\,\delta/(2\pi)^3=m'k'/(2\pi^2)\), and \(W=V|M|^2m'k'/\pi\). A phonon displacement has squared amplitude \(1/(2\rho V\omega_q)\), with \(\rho\) the mass density. For acoustic modes the energy is \(D\,\nabla\cdot\mathbf u\), which adds \(D^2q^2\). At high temperature \(N\approx N+1\approx k_BT/\omega_q\). Adding absorption and emission, neglecting the phonon energy, and using \(\omega_q=c_sq\), \(C=\rho c_s^2\), one finds

\[
|M|^2=\frac{D^2k_BT}{VC},\qquad W_{ac}=\frac{D^2k_BT\,mk}{\pi C}.
\]

Between valleys the energy is \(D_i\) times the displacement. With \(Z\) destination valleys,

\[
W_i=\frac{ZD_i^2m'k'}{2\pi\rho\omega_i}\,n .
\]

Here \(Z=4\) for Γ to L, 1 for L to Γ, and 3 for L to another L. The kinetic energy changes by \(-\Delta\pm\omega_i\), \(+\Delta\pm\omega_i\) and \(\pm\omega_i\) respectively, where \(\Delta\) is the valley offset and the upper sign means absorption. One rate of each type and the mean polar cosine agree with quadrature of the golden rule within the 0.1 percent tolerance of the test.

## The bound that parabolic bands do not provide

At high energy the deformation-potential rates dominate \(\lambda\) in this model, and they grow as \(\sqrt E\), because the density of final states does. No finite \(\gamma\) bounds it at all energies. The remedy is an energy window, with \(\gamma\) the largest tabulated rate inside it, and a check that no carrier leaves.

The check need not follow the whole flight. With \(k_\perp\) the wave vector normal to the force,

\[
E(t)=\frac{(k_z+Ft)^2+k_\perp^2}{2m}
\]

is a convex parabola in \(t\), so its maximum over a flight lies at an end point. In the main run at 300 K the window is 0.9 eV, the highest energy reached is 0.684 eV, and \(\gamma=0.104\) fs\(^{-1}\). The rates are tabulated in bins of 0.00025 eV; this is a discretization of \(\lambda\), separate from the exact flight law.

## The ensemble algorithm

The force and the isotropic valleys leave rotation about \(z\) as a symmetry. Each carrier therefore needs only \(k_z\), \(k_\perp^2\), its valley and its next trial time.

1. Draw the interval to the next trial as \(-\ln r/\gamma\).
2. If the trial falls before the next common observation time, advance \(k_z\) by \(F\) times the elapsed time and look up the rates.
3. Draw a number uniform on \([0,\gamma)\). If it exceeds \(\lambda\), nothing changes. Otherwise its position among the cumulative rates selects the process.
4. After a real collision, set \(k'\) from energy conservation and draw \(c\), uniform for isotropic processes. With \(\mu=k_z/k\) and a random azimuth \(\varphi\),
\[
k_z'=k'\left[c\mu+\sqrt{(1-c^2)(1-\mu^2)}\cos\varphi\right],\qquad k_\perp'^2=k'^2-k_z'^2 .
\]
5. When no trial remains before the observation time, drift all carriers to it, record averages, and keep the unfinished intervals.

Keeping the intervals means that observation does not disturb the Poisson process. Successive records of one carrier are correlated, but different carriers are independent. The standard error is therefore taken from the spread of the single-carrier time averages.

The price is wasted trials: in the main run 9.5 percent are real collisions. Doubling \(\gamma\) at 5 kV/cm changes the velocity from \(1.467\pm0.018\) to \(1.441\pm0.018\) Å/fs, a difference of one combined error, which is consistent with the proof.

## Equilibrium, and how slowly it arrives

At zero field the ensemble must reach the Boltzmann distribution. The rates allow this because \(N/(N+1)=e^{-\omega/k_BT}\), while each rate contains the density of its final states. Forward and backward fluxes between any two energies then balance. Integrating \(m^{3/2}\sqrt E\,e^{-E/k_BT}\) over each valley gives

\[
\frac{n_L}{n_\Gamma}=4\left(\frac{m_L}{m_\Gamma}\right)^{3/2}e^{-\Delta/k_BT}.
\]

At 300 K the L population is too small for a sharp test, so the lattice was heated to \(k_BT=0.06\) eV. The ratio is \(4\times11.94\times e^{-5}=0.3218\), and the L fraction \(0.3218/1.3218=0.2435\). The ensemble gives \(0.246\pm0.009\), with mean kinetic energy \(0.0902\pm0.0007\) eV against \(\tfrac32k_BT=0.0900\) eV.

This agreement needs patience. With all carriers started in Γ, the mean L fraction between 2000 and 5000 fs is \(0.127\pm0.007\), about half the equilibrium value. A master equation for the populations on a 5 meV energy grid, built from the same rates but solved without random numbers, gives 0.121. It also shows that 28100 fs pass before the L fraction is within 1 percent of equilibrium. A likely reason, not tested separately, is that a carrier arriving in Γ from L has enough energy to return before it cools.

At 300 K without field, an L population falls to \(1/e\) in 2700 fs. The field runs discard 8000 fs and average over the next 9000 fs. Near the velocity peak the valley populations relax on a similar scale, about 3000 fs, so these runs, all started in Γ, keep a small deficit of L carriers in the averaging window. It is of order 0.005 in the L fraction, or 0.01 Å/fs in velocity, below the errors of the table. Stationarity is also examined through the energy. With the valley offset counted in the energy \(\varepsilon\),

\[
\frac{d\langle\varepsilon\rangle}{dt}=Fv-\Big\langle\sum_iW_i\,\delta_i\Big\rangle ,
\]

where \(\delta_i\) is the phonon energy given to the lattice, negative for absorption. The two terms on the right balance at every field within the test's allowance of 4.5 standard errors plus 1 percent of the input. At 3.5 kV/cm they are \(6.294\times10^{-5}\) and \(6.274\times10^{-5}\) eV/fs. If the whole difference were storage, it would amount to 0.002 eV per carrier over the averaging time.

## The low-field limit

For small \(F\), write \(f=f_0(1+\phi)\) with \(\phi=F\cos\theta\,g(E)\), where \(\theta\) is the angle between \(\mathbf k\) and the force. To first order the drift term is \(F\,\partial f_0/\partial k_z=-Ff_0v_k\cos\theta/k_BT\), with \(v_k=k/m\). Detailed balance, \(f_0(k')W(k'\to k)=f_0(k)W(k\to k')\), turns the collision term into \(f_0\sum_{k'}W(k\to k')[\phi(k')-\phi(k)]\). Averaging over azimuth replaces \(\cos\theta'\) by \(c\cos\theta\). Isotropic processes then return nothing to \(\phi\), and cancelling \(-Ff_0\cos\theta\) leaves

\[
\lambda(E)g(E)-\sum_{\pm}W_\pm\langle c\rangle_\pm\,g(E\pm\omega)=\frac{v_k}{k_BT}.
\]

The sum covers polar absorption and emission. Since \(\langle\cos^2\theta\rangle=1/3\), the mobility is \(\mu=\langle v_kg\rangle/3\), averaged over \(f_0\); the tiny L population is neglected. Solving this linear system gives \(\mu=8.8\times10^4\) Å\(^2\)/(V fs), or about 8800 cm\(^2\)/(V s).

At 0.5 kV/cm this predicts 0.441 Å/fs. The ensemble gives \(0.415\pm0.011\), which is 6 percent or 2.4 errors lower. That lies within the test's allowance of four errors plus 5 percent for carrier heating, but the data do not separate heating from chance.

## Why one valley is not enough

At energies well above \(\omega\), \(R\approx4E/\omega\) for both absorption and emission. The net phonon energy lost per unit time is \(\omega(W_{em}-W_{abs})\), in which the occupation factors differ by one. Dividing by the speed \(k/m\) gives a stopping force

\[
F_{stop}\approx\frac{\omega\,(F_0/k)\ln(4E/\omega)}{k/m}=F_0\,\frac{\omega}{2E}\ln\frac{4E}{\omega}.
\]

It decreases with energy. A fast carrier moving along a sufficiently strong force gains more than it loses and can run away. The L valleys interrupt this, since transfer by phonon absorption opens at \(\Delta-\omega_i=0.27\) eV and is as fast as polar emission by 0.33 eV, while phonon emission into L becomes possible above \(\Delta+\omega_i=0.33\) eV and soon dominates: at 0.45 eV it has the rate 0.029 fs\(^{-1}\), against 0.006 fs\(^{-1}\) for polar emission at the same energy.

## The velocity–field curve

| Field (kV/cm) | Velocity (Å/fs) | L fraction |
|---:|---:|---:|
| 2.0 | 1.43 | 0.02 |
| 3.0 | 1.76 | 0.10 |
| 3.5 | 1.80 | 0.20 |
| 4.0 | 1.71 | 0.27 |
| 5.0 | 1.47 | 0.41 |
| 10.0 | 0.84 | 0.70 |

The errors are 0.02 Å/fs or less. The largest velocity on the grid is at \(3.5\times10^{-5}\) V/Å, or 3.5 kV/cm, and equals 1.80 Å/fs, or \(1.8\times10^7\) cm/s. This grid point is \(0.56F_0\). A value selected as the largest of several noisy ones tends to lie above its true mean, so neither the position nor the height of the peak is fixed more closely than the errors allow. The value at 3.0 kV/cm is lower by 1.5 combined errors, so these two fields are not distinguished; the value at 4.0 kV/cm is lower by about three. The onset of negative differential mobility thus lies between roughly 3 and 4 kV/cm. From 5 to 10 kV/cm the mean slope is

\[
\frac{0.843-1.467}{5\times10^{-5}}\approx-1.25\times10^4\ \text{Å}^2/(\text{V fs}),
\]

or \(-1250\) cm\(^2\)/(V s).

To find where the velocity is lost, write \(v=v_\Gamma-fA\), with \(f\) the L fraction and \(A=v_\Gamma-v_L\). For a change between two fields, with bars for the mean of the two end values, \(\Delta(fA)=\bar A\,\Delta f+\bar f\,\Delta A\) is an identity. Hence

\[
\Delta v=-\bar A\,\Delta f+(1-\bar f)\,\Delta v_\Gamma+\bar f\,\Delta v_L .
\]

From 3.5 to 10 kV/cm, \(v_\Gamma\) goes from 2.229 to 2.335 Å/fs and \(v_L\) from 0.078 to 0.213 Å/fs. So \(\bar A=2.137\) Å/fs and \(\Delta f=0.503\). The three terms are \(-1.075\), \(+0.058\) and \(+0.061\), with sum \(-0.956\) Å/fs. Comparing only these two end fields, neither valley is slower at 10 kV/cm: \(v_\Gamma\) is somewhat higher, and \(v_L\) grows by a factor between 2 and 3 while staying small. The average falls because more carriers are in L. No errors were computed for the valley velocities, and the 3.5 kV/cm values belong to the point selected as the maximum, so the two small terms are rough. The comparison does not show that \(v_\Gamma\) rises steadily at the fields in between. The mass ratio of 5.2 does not account for the velocity ratio of roughly 25 to 30 at 3.5 kV/cm, so the mean momentum per carrier must also be smaller in L, by a factor of roughly 5.

The split is bookkeeping and does not by itself establish a cause. In a control run the intervalley coupling was removed. The mean velocity between 1000 and 2000 fs was then between 3 and 4 Å/fs at 5 kV/cm and about 11 Å/fs at 10 kV/cm, from 600 carriers per field and with no errors computed. It rises with field and exceeds the two-valley values. These are transient averages, since a runaway band need not have a steady state, but they show that the polar and acoustic processes in Γ do not produce the fall here.

The numbers belong to the stated model. Nonparabolic bands would change the velocities and densities of states at high energy, and X valleys could matter where 70 percent of the carriers already sit in L. The field was also imposed as uniform. In a real sample with negative differential mobility, space charge can alter it, and the ensemble would have to be coupled to Poisson's equation. The free-flight proof survives these extensions as long as \(\gamma\) bounds the rate along each path. The full set of values is in the numerical output below.

## Numbers as computed

```
masses Gamma, L: 0.067 0.35 m_e; L offset 0.3 eV
phonons: LO 0.035 eV, intervalley 0.03 eV; kT 0.02585 eV
dielectric constants: high-freq. 10.9, static 12.9
acoustic potential 7.0 eV, stiffness 0.9 eV/A^3
sound speed 0.052 A/fs, intervalley coupling 10.0 eV/A
rates in 1/fs, closed form | golden-rule quadrature:
 polar emission at 0.10 eV: 0.006872 | 0.006873
 acoustic at 0.10 eV: 0.000251 | 0.000251
 Gamma-L emission at 0.45 eV: 0.029473 | 0.029473
 mean polar cosine: 0.57532 | 0.57536
flight test: field 1.0e-04 V/A, start 0.02 eV
 rate at 0, 100, 500 fs: 0.00259 0.00874 0.05668 1/fs
 gamma 0.09140 1/fs; flights sampled 40000
 survival at 100 fs: law 0.58273, series 0.58276, sampled 0.58610
 mean flight: law 143.36 fs, sampled 143.71 fs
 largest series error to 300 fs: 3.0e-05
 largest CDF gap: valid gamma 0.0046, gamma 20 times too low 0.2039
hot lattice, kT = 0.06 eV, all carriers start in Gamma:
 L fraction, 2000-5000 fs: ensemble 0.1266 +- 0.0073, master equation 0.1212
 time to come within 1 percent of equilibrium: 28100 fs
 then L fraction 0.2461 +- 0.0092, Boltzmann 0.2435
 kinetic energy 0.09021 +- 0.00068 eV, Boltzmann 0.09000 eV
300 K, no field: L population falls to 1/e in 2700 fs
300 K run: gamma 0.1040 1/fs, window 0.9 eV, top energy 0.684 eV
 real share of trial collisions 0.0946
 carriers per field 1400 (lowest field 4200)
 run 17000 fs, first 8000 fs discarded
field (1e-5 V/A = 1 kV/cm), velocity, error (A/fs), L fraction:
   0.5  0.415  0.011  0.0004
   2.0  1.432  0.018  0.0190
   2.5  1.643  0.018  0.0446
   3.0  1.757  0.019  0.1049
   3.5  1.798  0.020  0.2001
   4.0  1.709  0.019  0.2660
   5.0  1.467  0.018  0.4060
   7.0  1.078  0.013  0.5910
  10.0  0.843  0.009  0.7032
linearized Boltzmann mobility 88177 A^2/(V fs) = 8818 cm^2/(V s)
 its velocity at the lowest field 0.441 A/fs
grid maximum: 3.50e-05 V/A = 3.5 kV/cm, 1.798 A/fs = 1.80e+07 cm/s
 fields within 2 errors of maximum: 3.0, 3.5 kV/cm
 mean differential mobility 5 to 10 kV/cm: -12484 A^2/(V fs)
 power in, phonon loss at maximum: 6.294e-05, 6.274e-05 eV/fs
 Gamma, L velocity at maximum: 2.229, 0.078 A/fs
 Gamma, L velocity at 10 kV/cm: 2.335, 0.213 A/fs
 change from maximum to 10 kV/cm: -0.956 A/fs
 parts: transfer -1.075, Gamma 0.058, L 0.061 A/fs
no intervalley coupling, mean over 1000-2000 fs: 5 kV/cm 3.72, 10 kV/cm 11.36 A/fs
5 kV/cm with gamma doubled: 1.441 +- 0.018 A/fs, real share 0.0669
```
